# Born Scattering by Ionized Donors Is Linear in Z at Fixed Density: a program that tests the result

```python
# Result under test: at fixed electron density n and fixed screening, fully
# ionized uncompensated donors of charge Z (density N = n/Z, random places)
# give Born scattering rates proportional to Z, though cross-sections go as Z^2.
# Momentum-relaxation rate at the Fermi level (Gaussian units):
#   1/tau = 2 m Z e^4 F(b) / (3 pi kappa^2 hbar^3),  F = ln(1+b) - b/(1+b),
#   b = 4 kF^2/qs^2, qs = inverse screening length, kappa = dielectric constant,
#   a = kappa hbar^2/(m e^2) = effective Bohr radius, mobility = e tau/m.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

# ---------- inputs (rough, barium stannate regime), Gaussian units ----------
mass_ratio, kappa, n, temperature = 0.2, 20.0, 3e20, 300.0
other_limit = 300.0      # assumed mobility limit of all other scattering, cm2/Vs
pair_distance = 0.41e-7  # assumed donor pair distance, cm
hbar = const.hbar * 1e7
charge = const.e * const.c * 10
mass = mass_ratio * const.m_e * 1e3
eV = const.e * 1e7
kT = const.k * 1e7 * temperature

kF = (3 * np.pi**2 * n) ** (1 / 3)
EF = hbar**2 * kF**2 / (2 * mass)
vF = hbar * kF / mass
a = kappa * hbar**2 / (mass * charge**2)
qs = np.sqrt(4 * kF / (np.pi * a))
b = 4 * kF**2 / qs**2


def F(x):
    return np.log1p(x) - x / (1 + x)


def sigma_transport(Z, k, q_screen):
    return 2 * np.pi * Z**2 * F(4 * k**2 / q_screen**2) / (a**2 * k**4)


def sigma_total(Z, k, q_screen):
    return 16 * np.pi * Z**2 / (a**2 * q_screen**2 * (q_screen**2 + 4 * k**2))


def fermi_rate(Z, m=mass):
    b_m = np.pi * kF * kappa * hbar**2 / (m * charge**2)
    return 2 * m * Z * charge**4 * F(b_m) / (3 * np.pi * kappa**2 * hbar**3)


def mobility(rate, m=mass):
    return const.e / (rate * m * 1e-3) * 1e4   # cm2/Vs


# ---------- screening from a numerical derivative of n(mu) ----------
def density_zero_T(mu):
    return (2 * mass * mu) ** 1.5 / (3 * np.pi**2 * hbar**3)


step = 1e-4 * EF
dn_dmu = (density_zero_T(EF + step) - density_zero_T(EF - step)) / (2 * step)
assert abs(4 * np.pi * charge**2 * dn_dmu / kappa / qs**2 - 1) < 1e-6

# ---------- golden rule with a numerically transformed potential ----------
def potential_q(Z, q):
    # (4 pi/q) * integral of r V(r) sin(qr) dr, with x = qs r
    integral = quad(lambda x: np.exp(-x) * np.sin(q * x / qs), 0, 40,
                    limit=300)[0]
    return -4 * np.pi * Z * charge**2 / (kappa * q * qs) * integral


nodes, weights = np.polynomial.legendre.leggauss(60)
q_nodes = kF * np.sqrt(2 * (1 - nodes))
states = mass * kF / (2 * np.pi**2 * hbar**2)   # per spin, energy and volume
for Z in (1, 2):
    v2 = np.array([potential_q(Z, q) ** 2 for q in q_nodes])
    front = 2 * np.pi / hbar * (n / Z) * states / 2
    rate_tr = front * np.sum(weights * v2 * (1 - nodes))
    rate_tot = front * np.sum(weights * v2)
    assert abs(rate_tr / fermi_rate(Z) - 1) < 1e-5
    assert abs(rate_tr / (n / Z * vF * sigma_transport(Z, kF, qs)) - 1) < 1e-5
    assert abs(rate_tot / (n / Z * vF * sigma_total(Z, kF, qs)) - 1) < 1e-5

# ---------- random ions: mean |sum Z_j exp(iqR_j)|^2 per electron ----------
rng = np.random.default_rng(7)


def ion_sum_per_electron(charges, samples=20000):
    # q is a reciprocal vector of the box, so q.R is uniform on a full turn
    z = np.array(charges, dtype=float)
    phase = 2 * np.pi * rng.random((samples, len(z)))
    return np.mean(np.abs(np.exp(1j * phase) @ z) ** 2) / z.sum()


random_Z = {Z: ion_sum_per_electron([Z] * (60 // Z)) for Z in (1, 2, 3)}
for Z, value in random_Z.items():
    assert abs(value / Z - 1) < 0.04        # sampling error is about 0.7 %
random_mixed = ion_sum_per_electron([1] * 20 + [2] * 20)
assert abs(random_mixed / (100 / 60) - 1) < 0.04
acceptor_fraction = 0.1                     # acceptors per electron
comp = {}
for Z, donors in ((1, 66), (2, 33)):
    comp[Z] = Z + (Z + 1) * acceptor_fraction
    sampled = ion_sum_per_electron([Z] * donors + [-1] * 6)
    assert abs(sampled / comp[Z] - 1) < 0.04

# ---------- beyond Born: phase shifts, lengths in units of a ----------
k_red, qs_red = kF * a, qs * a


def phase_shifts(Z, l_max=25):
    result = []
    r_end = 12 / qs_red
    for l in range(l_max + 1):
        r0 = 1e-4 * (l + 1) ** 2 / k_red
        slope = (l + 1) / r0 - Z / (l + 1)

        def radial(r, y):
            w = l * (l + 1) / r**2 - 2 * Z * np.exp(-qs_red * r) / r - k_red**2
            return [y[1], w * y[0]]

        sol = solve_ivp(radial, (r0, r_end), [r0, r0 * slope],
                        method="DOP853", rtol=1e-9, atol=1e-13)
        u, du = sol.y[:, -1]
        x = k_red * r_end
        j, y = spherical_jn(l, x), spherical_yn(l, x)
        dj = j + x * spherical_jn(l, x, derivative=True)
        dy = y + x * spherical_yn(l, x, derivative=True)
        result.append(np.arctan((k_red * dj * u - du * x * j)
                                / (k_red * dy * u - du * x * y)))
    return np.array(result)


def sigma_from_phases(delta):
    l = np.arange(len(delta) - 1)
    total = np.sum((l + 1) * np.sin(delta[:-1] - delta[1:]) ** 2)
    return 4 * np.pi / k_red**2 * total * a**2


def friedel(delta):
    return 2 / np.pi * np.sum((2 * np.arange(len(delta)) + 1) * delta)


weak = {Z: phase_shifts(Z) for Z in (0.02, 0.04)}
for Z, delta in weak.items():
    assert abs(sigma_from_phases(delta) / sigma_transport(Z, kF, qs) - 1) < 0.01
    assert abs(friedel(delta) / Z - 1) < 0.01
weak_ratio = (sigma_from_phases(weak[0.04]) / 0.04) / (
    sigma_from_phases(weak[0.02]) / 0.02)
assert abs(weak_ratio - 2) < 0.02
full = {Z: phase_shifts(Z) for Z in (1, 2)}
full_rate = {Z: n / Z * vF * sigma_from_phases(full[Z]) for Z in (1, 2)}


# Zero-energy slope far outside the well changes sign when a state first binds
def outer_slope(g):
    sol = solve_ivp(lambda x, y: [y[1], -2 * g * np.exp(-x) / x * y[0]],
                    (1e-6, 40), [1e-6, 1 - 2e-6 * g],
                    method="DOP853", rtol=1e-9, atol=1e-13)
    return sol.y[1, -1]


g_critical = brentq(outer_slope, 0.5, 1.2, xtol=1e-7)
assert 2 / qs_red < g_critical      # neither Z = 1 nor Z = 2 binds here

# ---------- Lindhard screening ----------
def lindhard(x):
    return 0.5 + (1 - x**2) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


for x in (0.3, 0.8):
    direct = quad(lambda t: t * np.log(abs((t + x) / (t - x))), 0, 1,
                  points=[x], limit=200)[0] / (2 * x)
    assert abs(direct / lindhard(x) - 1) < 1e-6
tf_sum = np.sum(weights * (1 - nodes) / (q_nodes**2 + qs**2) ** 2)
lh_sum = np.sum(weights * (1 - nodes)
                / (q_nodes**2 + qs**2 * lindhard(q_nodes / (2 * kF))) ** 2)
lindhard_factor = lh_sum / tf_sum

# ---------- donor pairs, averaged over pair direction ----------
phase_test = 1.3
average = np.sum(weights * np.abs(1 + np.exp(1j * phase_test * nodes)) ** 2) / 4
assert abs(average - (1 + np.sin(phase_test) / phase_test)) < 1e-10


def pair_factor(d):
    extra = 1 + np.sinc(q_nodes * d / np.pi)
    return np.sum(weights * (1 - nodes) * extra
                  / (q_nodes**2 + qs**2) ** 2) / tf_sum


# ---------- thermal smearing ----------
x_grid = np.linspace(-30, 30, 4001)
smear = 1 / (4 * np.cosh(x_grid / 2) ** 2)
smear /= smear.sum()


def density_T(mu):
    energy = np.maximum(mu + x_grid * kT, 0)
    return np.sum(smear * density_zero_T(energy))


mu_T = brentq(lambda m: density_T(m * EF) / n - 1, 0.5, 1.5) * EF
dn_T = (density_T(mu_T + step) - density_T(mu_T - step)) / (2 * step)
qs_T = np.sqrt(4 * np.pi * charge**2 * dn_T / kappa)
energy = np.maximum(mu_T + x_grid * kT, 1e-6 * EF)
k_T = np.sqrt(2 * mass * energy) / hbar
mobility_T = {}
for Z in (1, 2):
    tau_T = 1 / (n / Z * hbar * k_T / mass * sigma_transport(Z, k_T, qs_T))
    tau_mean = np.sum(smear * energy**1.5 * tau_T) / np.sum(smear * energy**1.5)
    mobility_T[Z] = mobility(1 / tau_mean)
assert abs(mobility_T[1] / mobility(fermi_rate(1)) - 1) < 0.05

# ---------- printed numbers ----------
print(f"Mass: {mass_ratio} electron masses; dielectric constant: {kappa}")
print(f"Electron density: {n:.2e} cm^-3; temperature: {temperature:.0f} K")
print(f"Fermi wave number kF: {kF*1e-7:.3f} nm^-1")
print(f"Fermi energy: {EF/eV:.3f} eV; kT: {kT/eV:.4f} eV")
print(f"Fermi velocity: {vF:.3e} cm/s")
print(f"Effective Bohr radius a: {a*1e7:.3f} nm; kF*a: {k_red:.2f}")
print(f"Screening length 1/qs: {1e7/qs:.3f} nm")
print(f"b: {b:.2f}; F(b): {F(b):.3f}")
for Z in (1, 2):
    rate = fermi_rate(Z)
    print(f"--- Z = {Z} ---")
    print(f"Donor density: {n/Z:.2e} cm^-3; N^(-1/3): {1e7*(n/Z)**(-1/3):.3f} nm")
    print(f"Transport cross-section: {sigma_transport(Z,kF,qs)*1e14:.5f} nm^2")
    print(f"Total cross-section: {sigma_total(Z,kF,qs)*1e14:.4f} nm^2")
    print(f"Born momentum-relaxation rate: {rate:.3e} s^-1")
    print(f"Born total rate: {n/Z*vF*sigma_total(Z,kF,qs):.3e} s^-1")
    print(f"Born mobility: {mobility(rate):.1f} cm2/Vs")
    print(f"Transport mean free path: {vF/rate*1e7:.1f} nm; kF*path: {kF*vF/rate:.0f}")
    print(f"Coupling Z/(kF a): {Z/k_red:.3f}")
    print(f"Phase-shift rate / Born rate: {full_rate[Z]/rate:.4f}")
    print(f"Phase-shift mobility: {mobility(full_rate[Z]):.1f} cm2/Vs")
    print(f"Friedel sum cut at l_max (full sum should equal Z): {friedel(full[Z]):.4f}")
    print(f"Z/(qs a), for binding: {Z/qs_red:.3f}")
    print(f"Mobility with thermal smearing: {mobility_T[Z]:.1f} cm2/Vs")
    both = 1 / (1 / mobility(rate) + 1 / other_limit)
    print(f"Mobility with other scattering added: {both:.1f} cm2/Vs")
    print(f"Rate factor with acceptors N_A = 0.1 n: {comp[Z]:.2f}")
print("--- comparisons and neglected effects ---")
print(f"Critical Z/(qs a) for a bound state: {g_critical:.4f}")
print(f"Rate ratio Z=2 to Z=1, phase shifts: {full_rate[2]/full_rate[1]:.4f}")
print(f"Same ratio at weak coupling (0.04 to 0.02): {weak_ratio:.4f}")
print("Random-ion sum per electron, Z=1,2,3: "
      + ", ".join(f"{random_Z[Z]:.3f}" for Z in (1, 2, 3)))
print(f"Random-ion sum, equal numbers of Z=1 and Z=2: {random_mixed:.3f}")
print(f"Rate ratio with acceptors, Z=2 to Z=1: {comp[2]/comp[1]:.3f}")
print(f"Lindhard rate / Thomas-Fermi rate: {lindhard_factor:.4f}")
heavy = mobility(fermi_rate(1, 1.5 * mass), 1.5 * mass)
print(f"Z=1 mobility if mass is 1.5 times larger: {heavy:.1f} cm2/Vs")
for d in (pair_distance, 1e-7, 5e-7):
    print(f"Z=1 pairs at {d*1e7:.2f} nm, rate / random: {pair_factor(d):.3f}")
print(f"Assumed limit from other scattering: {other_limit:.0f} cm2/Vs")
print("finished without a failed check")
```

Running it gives:

```
Mass: 0.2 electron masses; dielectric constant: 20.0
Electron density: 3.00e+20 cm^-3; temperature: 300 K
Fermi wave number kF: 2.071 nm^-1
Fermi energy: 0.817 eV; kT: 0.0259 eV
Fermi velocity: 1.199e+08 cm/s
Effective Bohr radius a: 5.292 nm; kF*a: 10.96
Screening length 1/qs: 1.417 nm
b: 34.43; F(b): 2.596
--- Z = 1 ---
Donor density: 3.00e+20 cm^-3; N^(-1/3): 1.494 nm
Transport cross-section: 0.03166 nm^2
Total cross-section: 0.2040 nm^2
Born momentum-relaxation rate: 1.139e+13 s^-1
Born total rate: 7.338e+13 s^-1
Born mobility: 772.3 cm2/Vs
Transport mean free path: 105.3 nm; kF*path: 218
Coupling Z/(kF a): 0.091
Phase-shift rate / Born rate: 1.0399
Phase-shift mobility: 742.7 cm2/Vs
Friedel sum cut at l_max (full sum should equal Z): 1.0069
Z/(qs a), for binding: 0.268
Mobility with thermal smearing: 776.1 cm2/Vs
Mobility with other scattering added: 216.1 cm2/Vs
Rate factor with acceptors N_A = 0.1 n: 1.20
--- Z = 2 ---
Donor density: 1.50e+20 cm^-3; N^(-1/3): 1.882 nm
Transport cross-section: 0.12664 nm^2
Total cross-section: 0.8162 nm^2
Born momentum-relaxation rate: 2.277e+13 s^-1
Born total rate: 1.468e+14 s^-1
Born mobility: 386.2 cm2/Vs
Transport mean free path: 52.6 nm; kF*path: 109
Coupling Z/(kF a): 0.182
Phase-shift rate / Born rate: 1.0720
Phase-shift mobility: 360.2 cm2/Vs
Friedel sum cut at l_max (full sum should equal Z): 2.0286
Z/(qs a), for binding: 0.535
Mobility with thermal smearing: 388.0 cm2/Vs
Mobility with other scattering added: 168.8 cm2/Vs
Rate factor with acceptors N_A = 0.1 n: 2.30
--- comparisons and neglected effects ---
Critical Z/(qs a) for a bound state: 0.8399
Rate ratio Z=2 to Z=1, phase shifts: 2.0617
Same ratio at weak coupling (0.04 to 0.02): 2.0017
Random-ion sum per electron, Z=1,2,3: 1.005, 2.005, 2.989
Random-ion sum, equal numbers of Z=1 and Z=2: 1.672
Rate ratio with acceptors, Z=2 to Z=1: 1.917
Lindhard rate / Thomas-Fermi rate: 1.0177
Z=1 mobility if mass is 1.5 times larger: 401.8 cm2/Vs
Z=1 pairs at 0.41 nm, rate / random: 1.859
Z=1 pairs at 1.00 nm, rate / random: 1.422
Z=1 pairs at 5.00 nm, rate / random: 0.999
Assumed limit from other scattering: 300 cm2/Vs
finished without a failed check
```
